# The Oxygen Window for Scavenging Silica Through Hafnia Without Forming Hafnium Metal, part 2

A silicon substrate, a silica interlayer, a hafnia film and a metal gate are stacked in this order. Scavenging draws the oxygen of the interlayer through the hafnia into the gate and leaves silicon behind. The question is which gates do this without reducing the hafnia to metal.

The oxygen chemical potential $\mu$ is counted per atom from half the free energy of an $\mathrm{O_2}$ molecule in the gas at temperature $T$ and 1 bar. At given $\mu$, equilibrium minimizes $G-\mu N_O$ for a part with free energy $G$ and $N_O$ oxygen atoms. $G_S$, $G_H$ and $G_{\rm sil}$ are the formation free energies of $\mathrm{SiO_2}$, $\mathrm{HfO_2}$ and $\mathrm{HfSi_2}$, and $G_{\rm mix}<0$ is the free energy change when $\mathrm{HfSiO_4}$ forms from the two oxides.

Hafnium metal with $x<2$ oxygen atoms per hafnium atom has free energy $g(x)$ per hafnium atom, with $g(0)=0$. With

$$
\omega(\mu)=\min_x\,[\,g(x)-\mu x\,],
\qquad
D(\mu)=G_H-2\mu-\omega(\mu),
$$

hafnia is reduced to this metal where $D>0$. $D$ decreases and vanishes at $\mu_H$, which obeys the area rule

$$
\mu_H=\frac{G_H}{2}+\frac12\int_{-\infty}^{\mu_H}x(\mu')\,d\mu' .
$$

Silica is reduced below $\mu_S=G_S/2$. A gate at potential $\mu_g$ lies in the window if

$$
\mu_H<\mu_g<\mu_S .
$$

The window is open when $D(\mu_S)<0$. No hafnium suboxide is assumed to intervene, and the gate is assumed not to dissolve hafnium. Hafnia touching silicon forms silicide below

$$
\mu_{\rm sil}=\frac{G_H-G_{\rm sil}}{2}.
$$

For silica bound in silicate the upper edge is $(G_S+G_{\rm mix})/2$.

The example uses model parameters, not data for the real oxides, at 1000 K, where $kT=0.08617$ eV: $G_S=-7$ eV, $G_H=-10$ eV, $G_{\rm sil}=-2$ eV, $G_{\rm mix}=-0.2$ eV, and $\nu=0.25$ oxygen sites per hafnium atom in the metal, of energy $\epsilon_m=-5.5$ eV. They give $\mu_S=-3.5$ eV, a silicate edge of $-3.6$ eV, $\mu_{\rm sil}=-4.0$ eV and $\mu_H=-4.93$ eV, where the metal holds $x_H=0.2497$.

## The gate, the oxygen flow and the supply

The potential $\mu$ is that of an oxygen atom, measured from half an $\mathrm{O_2}$ molecule at 1 bar. Silica is reduced to silicon below $\mu_S=G_S/2$. Hafnia is reduced to hafnium metal below $\mu_H$, the zero of the decreasing function $D(\mu)=G_H-2\mu-\omega(\mu)$. Here $\omega(\mu)$ is the minimum over $x$ of $g(x)-\mu x$, and $g(x)$ is the free energy per hafnium atom of metal holding $x$ oxygen atoms. Hafnia in contact with silicon forms silicide below $\mu_{\rm sil}$. The model parameters at $kT=0.08617$ eV give $\mu_S=-3.5$ eV, $\mu_{\rm sil}=-4.0$ eV and $\mu_H=-4.93$ eV, with $x_H=0.2497$ at the lower edge. The silicon substrate, silica, hafnia and gate are stacked in this order.

During scavenging the stack is not in equilibrium, and $\mu$ varies through the hafnia. Let $z$ run from $0$ at the silica side to $1$ at the gate, in units of the film thickness. Oxygen flows down its chemical potential,

$$
J=-L\,\frac{d\mu}{dz},\qquad L>0 ,
$$

where the sign of $L$ expresses that the flow lowers the free energy. In a steady state $J$ does not depend on $z$. Oxygen moves towards the gate, so $J>0$ and $d\mu/dz<0$ everywhere. The lowest potential in the hafnia is found at the gate contact. If $\mu_g$ exceeds $\mu_H$ there, the rest of the film is safe as well. This conclusion needs no particular law for $L$. It assumes that the film adjusts quickly compared with the changes in the gate and the interlayer.

The shape of the profile depends on how oxygen moves. Let it move by neutral vacancies, and let $E_v$ be the free energy, apart from the entropy of placing the vacancy, needed to take an oxygen atom out of hafnia and put it at the zero of $\mu$. Putting the atom into a reservoir at $\mu$ instead costs $E_v+\mu$. An oxygen site is then empty with relative weight $e^{-(E_v+\mu)/kT}$ and filled with weight one. When vacancies are rare, the empty fraction is

$$
c=e^{-(E_v+\mu)/kT}.
$$

Lowering $\mu$ creates vacancies, as it should. Let the vacancies diffuse with a constant coefficient $D_v$, and let there be $n$ oxygen sites per volume. Each vacancy jump carries an oxygen atom the opposite way, so the oxygen flux is the negative of the vacancy flux. With $z$ in units of the thickness $d$,

$$
J=\frac{nD_v}{d}\frac{dc}{dz}=-\frac{nD_v\,c}{d\,kT}\frac{d\mu}{dz},
$$

where the second form uses $dc/d\mu=-c/kT$. This identifies $L=nD_vc/(d\,kT)$, which is positive. The first form is easier to integrate: constant $J$ makes $c$ linear in $z$. Since $c$ is proportional to $e^{-\mu/kT}$,

$$
e^{-\mu(z)/kT}=(1-z)\,e^{-\mu_S/kT}+z\,e^{-\mu_g/kT}.
$$

Here the silica side has been placed at $\mu_S$, which requires fast reaction and fast transport in the silica. If those steps are slow, the potential at that side drops below $\mu_S$, but the lowest value remains at the gate. The profile also assumes that no electric field acts on the moving defects. Charged vacancies would need a separate treatment.

The gate sets $\mu_g$ through the oxygen it already contains. Let it be a single metallic phase with independent oxygen sites of energy $\epsilon_g$, a fraction $y$ of them occupied. The free energy per site is

$$
\varphi(y)=\epsilon_g y+kT\left[y\ln y+(1-y)\ln(1-y)\right],
$$

and its derivative is the chemical potential of the dissolved oxygen:

$$
\mu_g=\varphi'(y)=\epsilon_g+kT\ln\frac{y}{1-y}.
$$

It rises with $y$, because $d\mu_g/dy=kT/[y(1-y)]>0$. Solving for $y$ converts each edge into a loading,

$$
y(\mu)=\frac{1}{1+e^{(\epsilon_g-\mu)/kT}},
$$

and the window becomes $y(\mu_H)<y<y(\mu_S)$.

Consider a moderate gate with $\epsilon_g=-3.5$ eV and an initial loading $y_0=0.02$. Its initial potential is

$$
\mu_g=-3.5\ \mathrm{eV}+0.08617\ln\frac{0.02}{0.98}\ \mathrm{eV}=-3.835\ \mathrm{eV}.
$$

This lies inside the window. The upper edge corresponds to a loading of 0.50, the silicide edge to $3.0\times10^{-3}$ and the lower edge to $6.3\times10^{-8}$. The potential depends on the logarithm of a small loading, which explains why a window 1.43 eV wide spans so many powers of ten in $y$.

For this gate the vacancy profile can be worked out by hand. The ratio of the vacancy fractions at the two sides is $e^{(\mu_S-\mu_g)/kT}=0.98/0.02=49$, because $\epsilon_g$ equals $\mu_S$ here. Halfway through the film the fraction is $(1+49)/2=25$ times its value at the silica side. The potential there is

$$
\mu(1/2)=-3.5\ \mathrm{eV}-0.08617\ln 25\ \mathrm{eV}=-3.777\ \mathrm{eV}.
$$

This is 0.058 eV above the gate's potential and 0.277 eV below that of the silica. Most of the drop occurs on the silica side, where vacancies are scarcest and a given flux needs the steepest gradient. With $E_v=6$ eV the vacancy fraction rises from $2.5\times10^{-13}$ to $1.2\times10^{-11}$ across the film, so the dilute law is justified and, at these potentials, the oxygen missing from the hafnia can be left out of the balance for the silica below. These fractions are averages. With 55 oxygen sites per $\mathrm{nm^3}$, a film 2 nm thick and 100 nm by 100 nm in area would hold only about $7\times10^{-6}$ neutral vacancies at a time. The example therefore shows the shape of the profile and does not describe the oxygen transport in a real device.

As $y$ tends to zero, $\mu_g$ tends to minus infinity. A perfectly clean gate thus starts below the window, whatever its site energy. The amount of hafnia at stake may nevertheless be minute. Suppose that a clean gate with $N$ sites per area takes all its first oxygen by reducing hafnia to metal, with vacancies ignored. It stops reducing hafnia when it reaches $y(\mu_H)$. The metal formed keeps $x_H$ oxygen atoms per hafnium atom, so each unit of hafnia gives up $2-x_H$ atoms. For 200 sites per $\mathrm{nm^2}$ the loss is

$$
\frac{N\,y(\mu_H)}{2-x_H}
=\frac{200\times6.3\times10^{-8}}{1.75}\ \mathrm{nm^{-2}}
\simeq7\times10^{-6}\ \mathrm{nm^{-2}}.
$$

This is about seven formula units per square micrometre, and it is only an upper bound, because vacancies can supply the same oxygen. At $\mu_H$ the vacancy fraction for $E_v=6$ eV is $4\times10^{-6}$, so a film with 40 oxygen sites per $\mathrm{nm^2}$ could give up $1.6\times10^{-4}$ atoms per $\mathrm{nm^2}$, while the gate needs only $200\times6.3\times10^{-8}=1.3\times10^{-5}$. Gate and film alone would come to equilibrium at $-4.82$ eV, above $\mu_H$, with no metal formed. The initial excursion below the window is negligible for this gate.

The supply of sites decides how much silica can be removed. Let the interlayer contain $S$ units of $\mathrm{SiO_2}$ per area, and let $s$ of them be reduced. Each supplies two oxygen atoms, so that

$$
N(y-y_0)=2s .
$$

As the gate fills, its potential rises. Scavenging ends when the silica is used up or when $\mu_g$ reaches $\mu_S$, whichever comes first. For a gate that starts below $\mu_S$ this gives

$$
s=\min\!\left\{S,\ \frac{N\,[\,y(\mu_S)-y_0\,]}{2}\right\}.
$$

Take $S=20$ per $\mathrm{nm^2}$. A small gate with 50 sites per $\mathrm{nm^2}$ removes $50\times(0.50-0.02)/2=12$ units per $\mathrm{nm^2}$ and then stops at $\mu_S$, with 8 units left. Complete removal requires at least $2\times20/0.48\simeq83.3$ sites per $\mathrm{nm^2}$. The window condition at the start is therefore a statement about direction. It says that scavenging begins, and the number of sites says how far it goes.

A large gate with 200 sites per $\mathrm{nm^2}$ removes all the silica. Its final loading is $0.02+2\times20/200=0.22$, which corresponds to

$$
\mu_g=-3.5\ \mathrm{eV}+0.08617\ln\frac{0.22}{0.78}\ \mathrm{eV}=-3.609\ \mathrm{eV}.
$$

The end of the silica changes the conditions for the hafnia. As long as a continuous interlayer separates hafnia from silicon and holds the potential at its hafnia side at $\mu_S$, silicide is not favoured there, because $\mu_S$ lies above $\mu_{\rm sil}$. If slow reaction or transport lets that potential drop, hafnia and silica can form silicide directly: the reaction $\mathrm{HfO_2+2SiO_2\to HfSi_2+6O}$ is favourable below $(G_H+2G_S-G_{\rm sil})/6=-3.67$ eV. Down to $\mu_{\rm sil}$, however, hafnia with silicon is the more stable product, so silicide formed in this range would be metastable. Staying above $-3.67$ eV is a real demand, because silicon grows on the substrate and the oxygen must cross the silica. For the moderate gate at its start, a silica layer of constant conductance with $\mu_S$ at the substrate side must conduct about 22 times better than the hafnia film does at $\mu_S$. Once the interlayer has gone, the two are in contact. The source of oxygen has gone too, the flux dies out, and with $J=0$ the potential becomes uniform at the value set by the gate. From then on silicide is not favoured if the final $\mu_g$ lies above $\mu_{\rm sil}$. Here $-3.609$ eV lies above $-4.0$ eV, so no silicide forms. The final loading decides this, not the initial one. A gate may start between $\mu_H$ and $\mu_{\rm sil}$ and still end above $\mu_{\rm sil}$, because the oxygen from the silica has raised its potential. This holds for a continuous interlayer whose hafnia side stays close to $\mu_S$ until the silica is gone. At a pinhole, silicon and hafnia touch from the beginning, and the silicide edge applies to the local potential at once.

If the interlayer has turned into silicate, the upper edge is $-3.6$ eV instead of $-3.5$ eV. The small gate then stops at a loading of 0.239 and removes only $50\times(0.239-0.02)/2\simeq5.5$ units per $\mathrm{nm^2}$ instead of 12. The same edge matters after the silica has gone: above it, hafnia on bare silicon would take oxygen back from the gate and form silicate. The final potential of the large gate lies 0.009 eV below it. Within the model the removal is still complete, but such a margin is far smaller than the uncertainty to be expected in formation free energies. For real materials it would leave the outcome open.

It might seem enough to compute the equilibrium of the whole stack and to see whether it contains hafnium metal. This test is too weak. Leave silicide and silicate out, and let $h$ units of hafnia per area be reduced to metal with oxygen content $x$. Relative to the unreduced oxides, and apart from a constant, the free energy per area is

$$
F=-sG_S+h\,[\,g(x)-G_H\,]+N\varphi(y),
$$

with the oxygen balance

$$
N(y-y_0)=2s+h(2-x).
$$

The minus signs appear because reducing an oxide gives back its formation free energy. Suppose that the gate has too few sites to consume the silica. Compare an arbitrary state with the state $h=0$, $y_*=y(\mu_S)$, $s_*=N(y_*-y_0)/2$, whose free energy is $F_*$. The function $\varphi$ is convex, since its slope $\mu_g$ rises with $y$, and so it lies above its tangent at $y_*$, whose slope is $\mu_S$:

$$
\varphi(y)\ge\varphi(y_*)+\mu_S(y-y_*).
$$

Subtracting the oxygen balances of the two states gives $N(y-y_*)=2(s-s_*)+h(2-x)$. Inserting both relations into $F-F_*$, I find

$$
\begin{aligned}
F-F_*&\ge(s-s_*)(2\mu_S-G_S)+h\,[\,g(x)-x\mu_S+2\mu_S-G_H\,]\\
&\ge h\,[\,\omega(\mu_S)+2\mu_S-G_H\,]=-h\,D(\mu_S).
\end{aligned}
$$

The first term vanishes because $2\mu_S=G_S$, and the second line uses the definition of $\omega$ as a minimum. When the window is open, $D(\mu_S)$ is negative. Any reduced hafnia then raises the free energy. While silica remains, the total equilibrium contains no hafnium metal, however strongly the gate binds oxygen.

A strong gate shows why this does not guarantee safety. Let $\epsilon_g=-5.3$ eV, $y_0=0.02$ and $N=30$ per $\mathrm{nm^2}$. At $\mu_S$, which lies 1.8 eV above the site energy, its sites are practically full. In total equilibrium it takes up $30\times0.98$ oxygen atoms per $\mathrm{nm^2}$ and reduces half as many units of silica, 14.7 per $\mathrm{nm^2}$. This is less than the available 20, so silica remains and no hafnia is reduced. If silicate is allowed, the remaining 5.3 units are bound in it and the potential is $-3.6$ eV, again with no hafnium metal. The gate's initial potential, however, is

$$
\mu_g=-5.3\ \mathrm{eV}+0.08617\ln\frac{0.02}{0.98}\ \mathrm{eV}=-5.635\ \mathrm{eV},
$$

which lies 0.71 eV below $\mu_H$. The hafnia at the contact is driven towards metal at once, while the silica that could satisfy the gate lies on the far side of the film.

The extreme case is a gate that reaches equilibrium with the hafnia before any oxygen arrives from the silica. Hafnia and metal then coexist at $\mu_H$, where the gate's loading is 0.9868. The balance with $s=0$ gives

$$
h=\frac{30\times(0.9868-0.02)}{2-0.2497}\ \mathrm{nm^{-2}}=16.6\ \mathrm{nm^{-2}}.
$$

A film with 20 units of hafnia per $\mathrm{nm^2}$, about 0.7 nm thick at 55 oxygen sites per $\mathrm{nm^3}$, would lose most of them, and a 2 nm film with 55 units would lose 30 %. Oxygen arriving later from the silica could oxidize the metal again, since hafnia is the stable phase above $\mu_H$, but by then the film would have passed through a metallic state. How much metal forms in practice depends on the rates of nucleation and transport, which the window does not contain. What thermodynamics provides is a sufficient condition: if the potential at the gate contact never falls below $\mu_H$, there is no driving force for the metal at any time.

For a gate that starts with a uniform loading and only gains oxygen, this condition need be imposed at the start alone, because $\mu_g$ rises with $y$. Slow diffusion inside such a gate does not weaken it. If the interior starts with less oxygen than the contact, it can draw the contact potential down, and the condition must then be followed in time. In the uniform gate the oxygen enters at the contact. Oxygen then flows from the contact into the interior, so the potential at the contact is higher than deeper in the metal. That slows the scavenging and protects the hafnia.

A gate that coexists with its own oxide $\mathrm{MO}_m$ behaves differently. Let $G_M$ be the formation free energy of that oxide from the gate metal and oxygen, with the metal taken as pure. Metal and oxide are in equilibrium when $G_M-m\mu=0$, so the gate holds the potential at $G_M/m$ as long as both phases are present. The window then becomes a condition on the choice of metal:

$$
\mu_H<\frac{G_M}{m}<\frac{G_S}{2}.
$$

Per oxygen atom, the gate's oxide must be more stable than silica, but its formation free energy must stay above the hafnia edge corrected for oxygen dissolved in hafnium. Where silicate can form, the upper limit drops to $(G_S+G_{\rm mix})/2$. If gate metal is left over when the silica has been removed completely, $G_M/m$ must also lie above $\mu_{\rm sil}$ to avoid silicide, because this gate does not raise its potential while metal and oxide are both present. The rule assumes that the gate's oxide forms no compound with hafnia and that the gate metal dissolves neither oxygen nor hafnium. A mixed oxide lowers the potential: for $m=1$, $G_M=-4.8$ eV and a compound $\mathrm{MHfO_3}$ that is 0.2 eV more stable than the two oxides, the metal takes oxygen down to $-5.0$ eV, below $\mu_H$, although $G_M/m$ lies inside the window. A metal that dissolves oxygen coexists with its oxide above $G_M/m$, by the same area rule as for hafnium, and starts below that level until it is saturated.
